**Absolute stability of a planar alloy front**

The program examines the limit Va = |m|C0(1−k)D/(k²G), above which a planar freezing front is linearly stable at every wavelength. Here m is the liquidus slope, C0 the solute fraction in the far melt, k the fixed partition coefficient, D the liquid diffusivity and G the Gibbs–Thomson coefficient. It asserts that the errors of the full curved-front conditions fall as the square of the ripple amplitude, and that a deliberately wrong growth rate fails this test. A Chebyshev eigenvalue calculation, made without the dispersion formula, reproduces the growth rates and predicts the correct sign of growth in 160 random cases, 28 growing and 132 stable. Its neutral speeds extrapolate to 6.0004 m/s at infinite wavelength, against 6 m/s from the formula. With the gradient produced by latent heat, the threshold in the example falls to 3.98 m/s. With a speed-dependent k and no gradient, stationary neutral ripples exist only below 6.91 m/s. That speed is not in itself a stability limit: if k follows the local front speed and there is no kinetic undercooling, long ripples still grow above it.

## Numerical check

```python
# Result under test: a planar front freezing a dilute alloy, with fixed partition
# coefficient k < 1 and no temperature gradient, is linearly stable at all
# wavelengths exactly when V >= Va = |m| C0 (1-k) D / (k^2 G).
# V front speed, C0 far-field solute fraction, m liquidus slope, D liquid
# diffusivity, G Gibbs-Thomson coefficient, q wavenumber, sigma growth rate.
# Internal units: nm, ns, K, solute fraction (1 nm/ns = 1 m/s).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

K_PART, C_FAR, SLOPE, GIBBS = 0.2, 0.01, 450.0, 150.0
D_CM2_S = 1.0e-4
DIFF = D_CM2_S * 1e14 / 1e9                 # nm^2/ns
LATENT_EV, ATOMS_NM3 = 0.52, 50.0
COND_S, COND_L = 25.0, 55.0                 # W/(m K)
THERMAL_DIFF_CM2_S = 0.1
KINETIC = 15.0                              # K per (m/s)
K_EQ, V_DIFFUSIVE = 7e-4, 30.0              # partition model, speed in m/s
MELT_DEPTH = 200.0
# conductivity * gradient[K/nm] = LATENT_FLUX * speed[m/s]
LATENT_FLUX = LATENT_EV * const.e * ATOMS_NM3 * 1e27 * 1e-9


def absolute_speed(k=K_PART, c0=C_FAR):
    return SLOPE * c0 * (1 - k) * DIFF / (k**2 * GIBBS)


def restoring_ratio(V, q, k=K_PART, c0=C_FAR, grad=0.0):
    return (grad + GIBBS*q**2) / (SLOPE*c0*(1-k)/k * V/DIFF)


def growth_formula(V, q, k=K_PART, c0=C_FAR, grad=0.0):
    a, w = restoring_ratio(V, q, k, c0, grad), q*DIFF/V
    b = 1 - a/2 + 0.5*np.sqrt(complex(a*a - 4*a*k + 4*w*w))
    return V**2/DIFF * (b*b - b - w*w)


def neutral_bracket(V, q, k=K_PART, c0=C_FAR, grad=0.0):
    x = np.sqrt(0.25 + (q*DIFF/V)**2) - 0.5
    return x - restoring_ratio(V, q, k, c0, grad)*(x + k)


# Chebyshev differentiation on [-1, 1]
N = 64
nodes = np.cos(np.pi*np.arange(N+1)/N)
weights = np.r_[2, np.ones(N-1), 2] * (-1.0)**np.arange(N+1)
gap = nodes[:, None] - nodes[None, :]
CHEB = np.outer(weights, 1/weights)/(gap + np.eye(N+1))
CHEB -= np.diag(CHEB.sum(axis=1))


def leading_mode(V, q, k=K_PART, c0=C_FAR, grad=0.0):
    """Largest growth rate of the discretised diffusion field plus front.
    The field is multiplied by exp(V z/2D) to make diffusion self-adjoint."""
    p, c_liq = V/DIFF, c0/k
    d1 = -2/(30/p) * CHEB
    d2 = d1 @ d1
    base_slope = -p*c_liq*(1-k)
    base_curv = p*p*c_liq*(1-k)
    c_front = -(grad + GIBBS*q*q)/SLOPE
    field0 = c_front - base_slope
    A = np.zeros((N, N))
    A[1:, 1:] = DIFF*(d2[1:N, 1:N] - (p*p/4 + q*q)*np.eye(N-1))
    A[1:, 0] = DIFF*d2[1:N, 0]*field0
    jump = (1-k)*c_liq
    A[0, 0] = (-(1-k)*V*c_front
               - DIFF*(base_curv + (d1[0, 0] - p/2)*field0))/jump
    A[0, 1:] = -DIFF*d1[0, 1:N]/jump
    ev = np.linalg.eigvals(A)
    return ev[np.argmax(ev.real)]


def front_residual(eps, V, q, sigma, grad=0.0, kinetic=0.0):
    """Errors of the full curved-front solute and temperature conditions."""
    k, p = K_PART, V/DIFF
    x = np.linspace(0, 2*np.pi/q, 41)
    h, hx = eps*np.cos(q*x), -eps*q*np.sin(q*x)
    hxx, ht = -q*q*h, sigma*h
    beta = p/2 + np.sqrt(p*p/4 + q*q + sigma/DIFF)
    excess = C_FAR*(1-k)/k
    amp = -(grad + GIBBS*q*q)/SLOPE + p*excess
    wave = amp*np.exp(-beta*h)
    C = C_FAR + excess*np.exp(-p*h) + wave*h
    Cz = -p*excess*np.exp(-p*h) - beta*wave*h
    Cx = wave*hx
    solute = (1-k)*C*(V + ht) + DIFF*(Cz - hx*Cx)
    curvature = -hxx/(1 + hx**2)**1.5
    normal_speed = (V + ht)/np.sqrt(1 + hx**2)
    heat = (grad*h + SLOPE*(C - C_FAR/k) + GIBBS*curvature
            + kinetic*(normal_speed - V))
    return np.array([abs(solute).max(), abs(heat).max()])


def heat_residual(eps, V, q, grad_liq):
    """Errors of curved-front heat conditions at zero growth."""
    grad_sol = (LATENT_FLUX*V + COND_L*grad_liq)/COND_S
    mean = (COND_S*grad_sol + COND_L*grad_liq)/(COND_S + COND_L)
    x = np.linspace(0, 2*np.pi/q, 41)
    h, hx = eps*np.cos(q*x), -eps*q*np.sin(q*x)
    errors, flux = [], -LATENT_FLUX*V
    for grad, cond, sign in ((grad_sol, COND_S, 1), (grad_liq, COND_L, -1)):
        wave = (mean - grad)*np.exp(sign*q*h)
        errors.append(abs(grad*h + wave*h - mean*h).max())
        flux = flux + sign*cond*(grad + sign*q*wave*h - hx*wave*hx)
    return np.array(errors + [abs(flux).max()])


Va = absolute_speed()
V_half = Va/2
p_half = V_half/DIFF

# Bulk diffusion equation and factorisation, symbolically
z, X, t, B, P, Q, Ds, ks, Gs, ms, Cs = sp.symbols(
    'z X t B P Q D k G m C', positive=True)
rate = Ds*(B**2 - P*B - Q**2)
trial = Cs + Cs*(1-ks)/ks*sp.exp(-P*z) + sp.exp(-B*z + rate*t)*sp.cos(Q*X)
bulk = (Ds*(sp.diff(trial, z, 2) + sp.diff(trial, X, 2))
        + P*Ds*sp.diff(trial, z) - sp.diff(trial, t))
assert sp.simplify(bulk) == 0
S = sp.symbols('S')
excess_s = Cs*(1-ks)/ks
c1 = -Gs*B*(B-P)/ms
balance = (excess_s*S + (1-ks)*P*Ds*c1
           + Ds*(P**2*excess_s - B*(c1 + P*excess_s)))
factored = P*Ds*(B-P)*(1 - Gs*B*(B-(1-ks)*P)/(ms*P*excess_s))
assert sp.simplify(sp.solve(balance, S)[0] - factored) == 0

# Linearisation: errors of the full conditions must be second order
q_test = 0.25*p_half
for grad in (0.0, 0.1):
    s = growth_formula(V_half, q_test, grad=grad).real
    ratio = (front_residual(1e-4, V_half, q_test, s, grad)
             / front_residual(5e-5, V_half, q_test, s, grad))
    assert np.all(abs(ratio - 4) < 0.05), ratio
s = growth_formula(V_half, q_test).real
wrong = (front_residual(1e-4, V_half, q_test, 1.2*s)
         / front_residual(5e-5, V_half, q_test, 1.2*s))
assert wrong[0] < 2.5
ratio = (heat_residual(1e-3, V_half, q_test, 0.05)
         / heat_residual(5e-4, V_half, q_test, 0.05))
assert np.all(abs(ratio - 4) < 0.05), ratio

# Dispersion relation against the discretised spectrum
worst = 0.0
for w in (0.1, 0.2, 0.3, 0.4):
    for grad in (0.0, 0.1):
        numeric = leading_mode(V_half, w*p_half, grad=grad)
        exact = growth_formula(V_half, w*p_half, grad=grad)
        worst = max(worst, abs(numeric.real - exact.real)*DIFF/V_half**2)
assert worst < 1e-5, worst

# Band edge, and kinetic undercooling at and away from neutrality
k = K_PART
x_edge = (-(1+k) + np.sqrt((1+k)**2 + 4*k*(Va/V_half - 1)))/2
q_edge = p_half*np.sqrt(x_edge*(1+x_edge))
q_edge_num = brentq(lambda q: leading_mode(V_half, q).real,
                    0.7*q_edge, 1.3*q_edge)
assert abs(q_edge_num/q_edge - 1) < 1e-4
ratio = (front_residual(1e-4, V_half, q_edge, 0.0, kinetic=KINETIC)
         / front_residual(5e-5, V_half, q_edge, 0.0, kinetic=KINETIC))
assert np.all(abs(ratio - 4) < 0.05), ratio
moving = (front_residual(1e-4, V_half, q_test, s, kinetic=KINETIC)
          / front_residual(5e-5, V_half, q_test, s, kinetic=KINETIC))
assert moving[1] < 2.5

# Neutral speeds from the spectrum, extrapolated to infinite wavelength
wavelengths = (200.0, 400.0)
neutral = [brentq(lambda V: leading_mode(V, 2*np.pi/L).real, 1.0, 20.0)
           for L in wavelengths]
Va_numeric = neutral[1] + (neutral[1] - neutral[0])/3
assert abs(Va_numeric/Va - 1) < 1e-3, (Va_numeric, Va)

# Above the limit, long waves oscillate but decay
V_above, q_long = 1.2*Va, 2*np.pi/200
osc = leading_mode(V_above, q_long)
a_osc = restoring_ratio(V_above, q_long)
decay = V_above**2/DIFF*a_osc*(a_osc - 1 - 2*k)/2
assert abs(osc.imag) > 1e-3 and osc.real < 0
assert abs(osc.real/decay - 1) < 1e-3

# Growth criterion on random alloys, speeds, wavelengths and gradients
rng = np.random.default_rng(4)
growing = stable = 0
for trial_number in range(160):
    kr, cr = rng.uniform(0.05, 0.9), rng.uniform(0.002, 0.02)
    Vr = rng.uniform(0.05, 2.0)*absolute_speed(kr, cr)
    qr = rng.uniform(0.05, 1.2)*np.sqrt(kr)*Vr/DIFF
    gr = (trial_number % 2)*rng.uniform(0, 0.2)*SLOPE*cr*(1-kr)/kr*Vr/DIFF
    predicted = neutral_bracket(Vr, qr, kr, cr, gr) > 0
    assert predicted == (leading_mode(Vr, qr, kr, cr, gr).real > 0)
    growing += int(predicted)
    stable += int(not predicted)
assert growing > 20 and stable > 20

# Neglected temperature gradient: latent heat drawn away through the solid
def heat_gradient(V):
    return LATENT_FLUX*V/(COND_S + COND_L)


x_grid = np.geomspace(1e-4, 3, 6000)


def best_bracket(V):
    q = V/DIFF*np.sqrt(x_grid*(1+x_grid))
    values = neutral_bracket(V, q, grad=heat_gradient(V))
    i = np.argmax(values)
    return values[i], q[i]


V_heat = brentq(lambda V: best_bracket(V)[0], 0.5, Va)
q_heat = best_bracket(V_heat)[1]
scan = q_heat*np.geomspace(0.3, 3, 41)
below, above = [max(leading_mode(f*V_heat, q, grad=heat_gradient(f*V_heat)).real
                    for q in scan) for f in (0.97, 1.03)]
assert below > 0 > above

# Neglected speed dependence of k: stationary neutral modes, fixed slope
def k_speed(V):
    return (K_EQ + V/V_DIFFUSIVE)/(1 + V/V_DIFFUSIVE)


V_kspeed = brentq(lambda V: V - absolute_speed(k_speed(V)), 0.5, 50)
peak = minimize_scalar(lambda q: -growth_formula(V_half, q).real,
                       bounds=(0.01*q_edge, q_edge), method='bounded',
                       options={'xatol': 1e-8})
assert abs(leading_mode(V_half, peak.x).real/(-peak.fun) - 1) < 1e-3
au_speed = const.physical_constants['atomic unit of velocity'][0]
thermal_diff = THERMAL_DIFF_CM2_S*1e14/1e9


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough model values)")
show("partition coefficient k", k)
show("far-field solute C0", 100*C_FAR, "at.%")
show("liquidus slope size", SLOPE, "K per unit fraction")
show("liquid diffusivity D", D_CM2_S, "cm2/s")
show("Gibbs-Thomson coefficient G", GIBBS, "K nm")
show("latent heat", LATENT_EV, "eV/atom")
show("atomic density", ATOMS_NM3, "nm^-3")
show("solid heat conductivity", COND_S, "W/(m K)")
show("liquid heat conductivity", COND_L, "W/(m K)")
show("solid thermal diffusivity", THERMAL_DIFF_CM2_S, "cm2/s")
show("kinetic undercooling coefficient", KINETIC, "K per m/s")
show("equilibrium k in speed model", K_EQ)
show("diffusive speed in speed model", V_DIFFUSIVE, "m/s")
show("melt depth", MELT_DEPTH, "nm")
print("ABSOLUTE STABILITY, g = 0")
show("freezing range DeltaT0", SLOPE*C_FAR*(1-k)/k, "K")
show("Va from formula", Va, "m/s", 5)
show("Va in atomic units", Va/au_speed, "a.u.")
show("neutral speed at 200 nm, spectrum", neutral[0], "m/s", 6)
show("neutral speed at 400 nm, spectrum", neutral[1], "m/s", 6)
show("Va extrapolated from spectrum", Va_numeric, "m/s", 6)
show("liquid solute at front C0/k", 100*C_FAR/k, "at.%")
show("solute layer D/V at Va", DIFF/Va, "nm")
show("half-limit speed", V_half, "m/s")
show("shortest unstable wavelength there", 2*np.pi/q_edge, "nm")
show("fastest-growing wavelength there", 2*np.pi/peak.x, "nm")
show("largest growth rate there", -peak.fun, "1/ns")
show("real growth rate, 1.2 Va, 200 nm", osc.real, "1/ns")
show("angular frequency, 1.2 Va, 200 nm", abs(osc.imag), "rad/ns")
show("largest scaled dispersion error", worst, "", 2)
print(f"random cases growing / stable: {growing} / {stable}")
print("NEGLECTED EFFECTS")
show("mean thermal gradient at Va", heat_gradient(Va), "K/nm")
show("threshold with latent-heat gradient", V_heat, "m/s")
show("that threshold divided by Va", V_heat/Va)
show("critical wavelength with gradient", 2*np.pi/q_heat, "nm")
show("thermal advection V/(Dth q) there", V_heat/(thermal_diff*q_heat))
show("speed-model k at Va", k_speed(Va))
show("upper end of stationary neutral modes, speed-model k, g = 0", V_kspeed, "m/s")
show("k at that speed", k_speed(V_kspeed))
show("kinetic undercooling at Va", KINETIC*Va, "K")
show("initial transient D/(kV) at Va", DIFF/(k*Va), "nm")
show("transient divided by melt depth", DIFF/(k*Va)/MELT_DEPTH)
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough model values)
partition coefficient k: 0.2
far-field solute C0: 1 at.%
liquidus slope size: 450 K per unit fraction
liquid diffusivity D: 0.0001 cm2/s
Gibbs-Thomson coefficient G: 150 K nm
latent heat: 0.52 eV/atom
atomic density: 50 nm^-3
solid heat conductivity: 25 W/(m K)
liquid heat conductivity: 55 W/(m K)
solid thermal diffusivity: 0.1 cm2/s
kinetic undercooling coefficient: 15 K per m/s
equilibrium k in speed model: 0.0007
diffusive speed in speed model: 30 m/s
melt depth: 200 nm
ABSOLUTE STABILITY, g = 0
freezing range DeltaT0: 18 K
Va from formula: 6 m/s
Va in atomic units: 2.743e-06 a.u.
neutral speed at 200 nm, spectrum: 5.89967 m/s
neutral speed at 400 nm, spectrum: 5.97523 m/s
Va extrapolated from spectrum: 6.00041 m/s
liquid solute at front C0/k: 5 at.%
solute layer D/V at Va: 1.667 nm
half-limit speed: 3 m/s
shortest unstable wavelength there: 50.75 nm
fastest-growing wavelength there: 104.7 nm
largest growth rate there: 0.063 1/ns
real growth rate, 1.2 Va, 200 nm: -0.04111 1/ns
angular frequency, 1.2 Va, 200 nm: 0.09562 rad/ns
largest scaled dispersion error: 1.9e-12
random cases growing / stable: 28 / 132
NEGLECTED EFFECTS
mean thermal gradient at Va: 0.3124 K/nm
threshold with latent-heat gradient: 3.978 m/s
that threshold divided by Va: 0.663
critical wavelength with gradient: 80.65 nm
thermal advection V/(Dth q) there: 0.005106
speed-model k at Va: 0.1673
upper end of stationary neutral modes, speed-model k, g = 0: 6.91 m/s
k at that speed: 0.1878
kinetic undercooling at Va: 90 K
initial transient D/(kV) at Va: 8.333 nm
transient divided by melt depth: 0.04167
done: every assertion held
```
